# Critical Slowing of Uniform Ferroelectric Switching Above the Coercive Field

## Result and model

A uniformly polarised, overdamped ferroelectric film is driven by a constant field $E$ slightly above its intrinsic coercive field $E_c$. The time it needs to go from its remanent polarisation $-P_s$ to $P=0$ is, to leading order,

$$t_{\rm sw}\simeq\frac{\sqrt2\,\pi}{3}\,\frac{\rho P_s}{\sqrt{E_c(E-E_c)}}. \tag{1}$$

Here $\rho$ is an effective resistivity that measures the damping. In a ferroelectric tunnel memory, where the film is the tunnel barrier, this would be the leading-order writing time if the whole barrier switched as one unit. A pulse must carry the film past $P=0$, which is unstable once the field is removed. In the noiseless example below, (1) exceeds the time to $P=0$ by about 0.4 ns and a pulse of that length completes the reversal; thermal noise, however, spreads the switching times, so reliable writing needs a longer pulse.

The energy density at fixed field is taken to be

$$U(P)=-\frac a2P^2+\frac b4P^4-EP,\qquad a,b>0. \tag{2}$$

The minus sign of the first term is explicit, so $a$ is a positive magnitude. Overdamped Landau-Khalatnikov dynamics sets the rate proportional to the driving force $-dU/dP$:

$$\rho\frac{dP}{dt}=E-f(P),\qquad f(P)=-aP+bP^3. \tag{3}$$

At zero field the stable states satisfy $f=0$ with $P\neq0$, so $P_s=\sqrt{a/b}$. The film rests at $-P_s$ until the field is applied as a step at $t=0$. Uniform $P$, negligible inertia and no thermal noise are assumed first.

## The turning point

A negative polarisation state can be held against a positive field only up to the maximum of $f$ on the negative branch. Setting $f'(P)=-a+3bP^2=0$ gives

$$P_c=-\sqrt{\frac a{3b}}=-\frac{P_s}{\sqrt3}. \tag{4}$$

This is a maximum because $f''(P_c)=6bP_c<0$. Since $bP_c^2=a/3$, the maximum value is

$$E_c=f(P_c)=|P_c|\left(a-bP_c^2\right)=\frac23a|P_c|=\frac{2aP_s}{3\sqrt3}. \tag{5}$$

Using $a=3bP_c^2$, one also has $E_c=2b|P_c|^3$.

For $0<E<E_c$ the film meets a stationary point between $-P_s$ and $P_c$ and stops there. For $E>E_c$ the force is positive all the way to $P=0$, but it is small near $P_c$.

Write $P=P_c+p$. The Taylor series of the cubic $f$ ends at third order, with $f'(P_c)=0$, $f''(P_c)=-6b|P_c|$ and $f'''=6b$. Therefore, without approximation,

$$E-f=(E-E_c)+3b|P_c|p^2-bp^3. \tag{6}$$

The missing linear term is the origin of the slow passage. The equilibrium has gone, but a narrow region of weak force remains where it disappeared.

Define $x=p/|P_c|$ and $e=(E-E_c)/E_c$. Then $E-E_c=2eb|P_c|^3$, and division of (3) by $b|P_c|^3$ gives

$$\tau_0\frac{dx}{dt}=g(x)=2e+3x^2-x^3,\qquad \tau_0=\frac{\rho}{bP_c^2}=\frac{3\rho}{a}. \tag{7}$$

The start $P=-P_s=-\sqrt3|P_c|$ becomes $x_i=1-\sqrt3$, and the end $P=0$ becomes $x_f=1$. The switching time is

$$\frac{t_{\rm sw}}{\tau_0}=\int_{x_i}^{x_f}\frac{dx}{2e+3x^2-x^3}. \tag{8}$$

## The divergence and its corrections

Let $D=2e+3x^2$. The algebraic identity

$$\frac1{D-x^3}=\frac1D+\frac{x^3}{D^2}+\frac{x^6}{D^2(D-x^3)} \tag{9}$$

splits (8) into three integrals, $I_1+I_2+I_3$.

The first is elementary:

$$I_1=\frac1{\sqrt{6e}}\left[\arctan\!\left(x\sqrt{\frac3{2e}}\right)\right]_{x_i}^{x_f}. \tag{10}$$

For large $z>0$, $\arctan z=\pi/2-1/z+O(z^{-3})$. The two ends lie on opposite sides of $x=0$, so their limits $\pi/2$ add:

$$I_1=\frac\pi{\sqrt{6e}}-\frac1{3x_f}-\frac1{3|x_i|}+O(e). \tag{11}$$

The integrand of $I_2$ is odd. Its contributions from $-|x_i|$ to $|x_i|$ cancel, and the remaining interval stays away from $x=0$, where $D\to3x^2$:

$$I_2=\int_{|x_i|}^{x_f}\frac{dx}{9x}+O(e)=\frac19\ln\frac{x_f}{|x_i|}+O(e). \tag{12}$$

For $I_3$, the inequalities $D\ge3x^2$ and $D-x^3\ge x^2(3-x)$ show that the integrand never exceeds $1/[9(3-x)]$, which is also its limit at fixed $x\ne0$. Hence

$$I_3\to\frac19\ln\frac{3-x_i}{3-x_f}. \tag{13}$$

The shortfall from this limit comes from small $x$. Set $x=wy$ with $w=\sqrt{2e/3}$, so that $D=3w^2(1+y^2)$. With $q=1/(1+y^2)$, the leading shortfall is

$$\frac w{27}\int_{-\infty}^{\infty}\left[1-(1-q)^3\right]dy
=\frac w{27}\int_{-\infty}^{\infty}(3q-3q^2+q^3)\,dy. \tag{14}$$

The integrals of $q$, $q^2$ and $q^3$ are $\pi$, $\pi/2$ and $3\pi/8$. The last integral in (14) is therefore $15\pi/8$, and the shortfall is $5\pi w/72$. The next term carries another factor $w$ and is odd in $y$, so the logarithm from its $1/y$ tail cancels; what remains is $O(w^2)=O(e)$.

Collecting the terms gives

$$\frac{t_{\rm sw}}{\tau_0}=\frac\pi{\sqrt{6e}}+C-\frac{5\pi}{72}\sqrt{\frac{2e}3}+O(e). \tag{15}$$

To simplify the constant, use $1/|x_i|=1/(\sqrt3-1)=(1+\sqrt3)/2$ and $3-x_i=2+\sqrt3=(1+\sqrt3)^2/2$. The product of the two logarithmic arguments is then $[(1+\sqrt3)/2]^3$, and

$$C=-\frac{3+\sqrt3}6+\frac13\ln\frac{1+\sqrt3}2=-0.6847. \tag{16}$$

Equation (5) gives $a=3\sqrt3E_c/(2P_s)$, so $\tau_0=2\rho P_s/(\sqrt3E_c)$. Multiplication by $\pi/\sqrt{6e}$ produces the factor $2\pi/\sqrt{18}=\sqrt2\pi/3$ and hence (1). The relative correction is $C\sqrt{6e}/\pi$ to lowest order: it vanishes at threshold, but only as the square root of the excess.

## Other starts and other energies

Other fixed end points on opposite sides of $P_c$, with no further equilibrium between them, change $C$ but not the divergence. The start matters more if the film is already held close to threshold. Suppose it rests in equilibrium at $E_h=E_c(1-h)$, with $h\ll1$, before the field steps to $E_c(1+e)$. The stationary condition $-2h+3x^2\simeq0$ puts the start at $x_i\simeq-\sqrt{2h/3}$. Equation (10) then gives, to leading order,

$$t\simeq\frac{\tau_0}{\sqrt{6e}}\left[\frac\pi2+\arctan\sqrt{\frac he}\right]. \tag{17}$$

For $h\gg e$ the full coefficient returns. For $h\to0$ the film starts at the turning point and the leading time is halved.

The exponent does not depend on the quartic energy. Let $f$ be smooth with a quadratic maximum at $P_c$, and let there be no other bottleneck on the path. Near $P_c$,

$$\rho\frac{dp}{dt}\simeq(E-E_c)+\frac12|f''(P_c)|p^2, \tag{18}$$

and the same arctangent integral gives

$$t\simeq\pi\rho\sqrt{\frac2{|f''(P_c)|(E-E_c)}}. \tag{19}$$

For $f=P/10-P^3+P^5$ in dimensionless units, with $\rho=1$ and an excess field of $10^{-8}$, the full integral from the negative remanent state to $P=0$ is 1.00006 times (19). If the maximum were flatter than quadratic, (18) would fail and the exponent would change.

## Inertia, screening and noise

**Inertia.** Add $M\,d^2P/dt^2$ to the left side of (3). In the time $s=t/\tau_0$ and with $\mu=M/(\rho\tau_0)$, the velocity $v=dx/ds$ obeys $\mu v\,dv/dx=g-v$. For small $\mu$, after the initial acceleration, $v=g-\mu gg'+O(\mu^2)$, so

$$\int\frac{dx}v=\int\frac{dx}g+\mu\ln\frac{g(x_f)}{g(x_i)}+O(\mu^2). \tag{20}$$

Because $f(-P_s)=f(0)=0$, the force is the same at both ends and the logarithm vanishes. Starting from rest adds a short layer with $v\simeq g(x_i)(1-e^{-s/\mu})$. The distance lost in it is $\mu g(x_i)$, which costs a time $\mu$. The total first-order delay is thus $\mu\tau_0=M/\rho$.

**Screening.** Imperfect screening in the electrodes acts like thin dielectric layers in series with the film. Let $s_e$ be the sum of their lengths, each divided by its relative permittivity, and let $\varepsilon_b$ be the film's background permittivity. Continuity of the displacement $\varepsilon_0\varepsilon_bE+P$ gives, for total voltage $V$ and film thickness $d$,

$$\frac Vd=\gamma E+\frac{s_eP}{\varepsilon_0d},\qquad \gamma=1+\frac{\varepsilon_bs_e}d. \tag{21}$$

Inserting $E=\rho\,dP/dt+f(P)$ returns the form (3), now driven by $V/d$, with

$$\rho'=\gamma\rho,\qquad b'=\gamma b,\qquad a'=\gamma a-\frac{s_e}{\varepsilon_0d}. \tag{22}$$

As long as $a'>0$, the square-root law survives with a new coercive field and a new remanent state. The excess must be counted from this new coercive field.

**Noise.** In a finite volume $\Omega$ at temperature $T$, thermal noise gives $x$ a random displacement of variance $2\theta\,ds$ in the time $ds$, where

$$\theta=\frac{k_BT}{\Omega bP_c^4}. \tag{23}$$

Let $m(x)$ be the mean remaining time to reach $x_f$, in units of $\tau_0$. Averaging over one short step, $m(x)=ds+m+gm'ds+\theta m''ds$, so

$$\theta m''+gm'=-1,\qquad m(x_f)=0. \tag{24}$$

Place a reflecting boundary, $m'=0$, at $x_L<x_i$. With $W=-m'$, (24) becomes $\theta W'+gW=1$, whose solution is

$$W(x)=\frac1\theta\int_{x_L}^x\exp\!\left[-\frac1\theta\int_z^xg(u)\,du\right]dz\le\frac{x-x_L}\theta. \tag{25}$$

The bound holds because $g\ge0$ on the path when $e\ge0$. The mean time is therefore finite even at $e=0$. The divergence belongs to the noiseless model, or to the limit of large uniform volume.

## A 3 nm tunnel barrier

Take round model values in the regime of thin hafnium zirconium oxide: $P_s=20\ \mu\mathrm{C/cm^2}$, $E_c=2$ MV/cm and $\rho=50\ \Omega\,$cm. The time unit is

$$\tau_0=\frac{2(50)(20\times10^{-6})}{\sqrt3\,(2\times10^6)}\ {\rm s}=0.577\ {\rm ns}. \tag{26}$$

At 1 % excess, $E=2.02$ MV/cm and the voltage across the film is 0.606 V, of which 6 mV is excess. The leading law gives $0.577\pi/\sqrt{0.06}=7.40$ ns. Adding $C\tau_0=-0.395$ ns gives 7.01 ns, while the full integral (8) gives 7.00 ns. Direct time integration of (3) gives the same 7.00 ns.

| Excess (%) | Full (ns) | Leading (ns) | Two terms (ns) |
|---|---|---|---|
| 0.1 | 23.02 | 23.42 | 23.02 |
| 1 | 7.00 | 7.40 | 7.01 |
| 10 | 1.93 | 2.34 | 1.95 |

Relative to the full integral, the leading law is 1.7 % too long at 0.1 % excess and 21 % too long at 10 %. The absolute error stays near 0.4 ns because it is mainly the constant $-C\tau_0$.

The bottleneck half-width is $w|P_c|=0.94\ \mu\mathrm{C/cm^2}$. The film spends 84 % of its switching time within three half-widths of $P_c$, although this interval is only 28 % of the path. Differentiating (1) at fixed $E_c$ gives $dt/t=-\tfrac12\,de/e$. This holds for small changes. For a whole 1 mV of the 6 mV excess, (1) itself gives a leading time 9.5 % longer if the excess falls and 7.4 % shorter if it rises.

## Comparison with a real device

The polarisation and field are rough values for such films; $\rho$ is a more uncertain, effective parameter, and the time scales directly with it. A measured coercive field need not be the intrinsic $E_c$, because real films can switch earlier by domain nucleation and wall motion. This breaks the assumption of uniform $P$, and the present model cannot give the resulting change in switching time. Thermal noise also helps domains to nucleate. The uniform model leaves this out and can estimate only how noise acts on a region that switches as one unit. For a uniform cell 100 nm wide at 298 K the mean time remains 7.00 ns, but for an isolated region 5 nm wide and 3 nm thick, (24) gives 5.67 ns, which is 19 % shorter. Random-walk simulation with 2000 walkers gives $5.71\pm0.06$ ns. The mean hides the spread: the standard deviation of the switching time is 0.31 ns for the 100 nm cell and 2.8 ns for the 5 nm region, so that roughly 10 % and 20 % of the events, respectively, come later than the 7.40 ns of (1). Coupling to neighbouring regions is left out.

Shifts of the threshold are more serious than the small excess suggests:

- With $s_e=0.01$ nm and $\varepsilon_b=20$, screening lowers the coercive value of $V/d$ from 2.00 to 1.71 MV/cm. This is good screening: $s_e=0.05$ nm gives 0.82 MV/cm, and $a'$ vanishes at $s_e\approx0.13$ nm, less than the 0.26 nm of a 1 nm SiO$_2$ interlayer. Beyond that value the uniform model has no remanent state.
- If $a$ is proportional to $T_0-T$, with a rough $T_0=700$ K and fixed $b$, then $E_c\propto a^{3/2}$ falls to 1.57 MV/cm at 358 K. A film field held at 2.02 MV/cm would then be 29 % above threshold, not 1 %.

A writing scheme that relies on a 1 % excess would therefore need the threshold of each cell to be known and stable to much better than 1 %.

The other estimated effects are smaller here. For an assumed oxygen-like ionic mass with charge $3e$ in a volume of 0.033 nm³, the inertial delay is about $8\times10^{-3}$ fs; this tiny value depends on the large chosen $\rho$. A series resistance $R$ adds $RA/d$ to the resistivity for cell area $A$, or $0.017\ \Omega\,$cm for $50\ \Omega$. A full reversal dissipates 84 J/cm³ while the field is on. With a rough heat capacity of 3 J/(cm³ K) this corresponds to 28 K, and with a conductivity of 1 W/(m K) the estimated heat escape time is 0.03 ns, provided the electrodes act as good heat sinks. This condition is essential, because with $a\propto T_0-T$ the threshold moves by 0.37 % per kelvin, and the film also cools reversibly as $|P|$ falls towards $|P_c|$. Including both heats, the time is 7.02 ns for an escape time of 0.03 ns but about 11 ns for 3 ns, and a thermally isolated film would cool by about 6 K and stall before the turning point.

For tunnelling through a 2 eV barrier with mass $0.4m_e$, the simple WKB exponential gives a leaked charge of about $6\times10^{-7}$ of the switched charge $2P_s$ during the 7 ns. Wave matching and the change of electron mass at the electrodes alter the prefactor, so only the order of magnitude is meaningful, and only for these inputs: a barrier mass of $0.2m_e$ raises the share to about $10^{-3}$, and $0.1m_e$ to about $10^{-1}$. Leakage through defects is not included. The field is 40 % of a rough 5 MV/cm breakdown field, which says nothing about endurance under repeated writing. This margin also rests on the assumed $E_c$: if the intrinsic coercive field were more than about 2.5 times the 2 MV/cm used here, the film would break down before it could switch uniformly. The numerical output lists these estimates and the remaining values.

## Table of computed values

```
Remanent polarisation: 20.0 uC/cm2
Intrinsic coercive field: 2.000 MV/cm
Effective resistivity: 50.0 ohm cm
Film thickness: 3.0 nm
Cell width: 100 nm
Temperature: 298.15 K
Landau a: 2.5981e+09 m/F
Landau b: 6.4952e+10 m5/(F C2)
Turning polarisation: -11.547 uC/cm2
Time unit tau0: 0.5774 ns
Constant C: -0.68471 (no unit)
C times tau0: -0.3953 ns
Log slope, e=1e-8 to 1e-6: -0.50010
Half-start time ratio: 0.50008
Sixth-order time/law: 1.00006
Excess %: full, leading, two-term time in ns
0.1: 23.018, 23.416, 23.021
0.3: 13.119, 13.519, 13.124
1.0: 7.001, 7.405, 7.009
3.0: 3.868, 4.275, 3.880
10.0: 1.933, 2.342, 1.946
Example field: 2.020 MV/cm
Example film voltage: 0.6060 V
Example excess voltage: 6.00 mV
Time from direct integration: 7.0012 ns
Bottleneck half-width: 0.943 uC/cm2
Time within 3 half-widths: 84.2 %
Inertial delay M/rho: 7.59e-03 fs
Damping ratio: 2518 (critical = 1)
Series resistance: 50 ohm
Its added resistivity: 0.0167 ohm cm
Screening length / permittivity: 0.010 nm
Background permittivity: 20 (relative)
Screened coercive field V/d: 1.714 MV/cm
Rough Curie temperature: 700 K
Coercive field at 358.15 K: 1.569 MV/cm
Heat released, full switch: 84.2 J/cm3
Temperature rise if no heat escapes: 28.1 K
Heat escape time: 0.027 ns
Tunnel barrier: 2.0 eV; mass: 0.4 m_e
Tunnelling leakage: 3.48e-03 A/cm2
Leaked charge / switched charge: 6.10e-07
Rough breakdown field: 5.0 MV/cm
Example field / breakdown: 0.404
Mean time, noisy cell: 7.001 ns
Noisy region width: 5.0 nm
Mean time, noisy region: 5.671 ns
Same by random walks: 5.71 ns
```
